# Field tuning of a quartic paraelectric from low to high field: a program that tests the result

```python
"""Field tuning of a quartic paraelectric.
Free energy density: a P^2/2 + b P^4/4 - E P, with a, b > 0.
Result under test, with chi = dP/dE, chi0 = 1/a, E0 = sqrt(a^3/b), x = E/E0:
  low field   chi/chi0 = 1 - 3 x^2 + 15 x^4 - ...
  high field  chi/chi0 = x^(-2/3)/3 + x^(-4/3)/9 + ...
P: soft-mode polarization, E: macroscopic field, eps_b: constant background
permittivity, so that the total relative permittivity is eps_b + chi/eps0.
SI units inside; engineering units in the printout.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

eps0, q_e, k_B = const.epsilon_0, const.e, const.k
MVCM = 1e8      # V/m in one MV/cm
UCCM2 = 1e-2    # C/m^2 in one uC/cm^2


def polarization(field, a, b, c=0.0):
    """Positive root of a P + b P^3 + c P^5 = field, by bracketing."""
    top = 1.001 * min(field / a, (field / b) ** (1 / 3))
    return brentq(lambda p: a * p + b * p**3 + c * p**5 - field,
                  0.0, top, xtol=1e-16 * top, rtol=1e-14)


def chi_numeric(field, a, b, c=0.0):
    """dP/dE by central difference of numerically found roots."""
    s = 1e-3
    return (polarization(field * (1 + s), a, b, c)
            - polarization(field * (1 - s), a, b, c)) / (2 * s * field)


def exponent_numeric(field, a, b, c=0.0):
    s = 0.01
    up = chi_numeric(field * (1 + s), a, b, c)
    down = chi_numeric(field * (1 - s), a, b, c)
    return np.log(up / down) / np.log((1 + s) / (1 - s))


def ratio_closed(x):
    """chi/chi0 from the hyperbolic solution of the cubic."""
    theta = np.arcsinh(1.5 * np.sqrt(3) * x) / 3
    return np.cosh(theta) / np.cosh(3 * theta)


def field_scale(a, b):
    return np.sqrt(a**3 / b)


def chi_closed(field, a, b):
    return ratio_closed(field / field_scale(a, b)) / a


def quadratic_law(x):
    return 1 - 3 * x**2


def leading_law(x):
    return x ** (-2 / 3) / 3


def two_term_law(x):
    return leading_law(x) + x ** (-4 / 3) / 9


# Rough typical SrTiO3 parameters
curie_constant, curie_temperature = 8e4, 35.0    # K
b_sto = 8e9                                      # V m^5 / C^3
eps_b = 6.0


def stiffness(temperature):
    return (temperature - curie_temperature) / (eps0 * curie_constant)


a300, a120 = stiffness(300.0), stiffness(120.0)
E300, E120 = field_scale(a300, b_sto), field_scale(a120, b_sto)
P300 = np.sqrt(a300 / b_sto)


# Closed form against the second field derivative of the minimized energy
def minimum_energy(field, a, b):
    reach = 2 * np.sqrt(a / b) + (abs(field) / b) ** (1 / 3)
    found = minimize_scalar(
        lambda p: a * p**2 / 2 + b * p**4 / 4 - field * p,
        bounds=(-reach, reach), method="bounded",
        options={"xatol": 1e-9 * reach, "maxiter": 500})
    return found.fun


for x in (0.0, 0.1, 0.5, 2.0, 20.0):
    h = 0.02 * E300
    g = [minimum_energy(x * E300 + n * h, a300, b_sto) for n in range(-2, 3)]
    second = (-g[0] + 16*g[1] - 30*g[2] + 16*g[3] - g[4]) / (12 * h**2)
    assert abs(-second / chi_closed(x * E300, a300, b_sto) - 1) < 1e-5

# Low-field coefficients by a contour integral over the small cubic root
N, radius = 64, 0.2
circle = radius * np.exp(2j * np.pi * np.arange(N) / N)
small_root = []
for z in circle:
    roots = np.roots([1, 0, 1, -z])
    small_root.append(roots[np.argmin(abs(roots))])
coef = (np.fft.fft(small_root) / N).real / radius ** np.arange(N)
chi_coef = [n * coef[n] for n in (1, 3, 5)]
assert np.allclose(chi_coef, [1, -3, 15], atol=1e-8)
# Two roots merge at the imaginary field that limits the series
x_branch = 2 / (3 * np.sqrt(3))
r = np.roots([1, 0, 1, -1j * x_branch])
gap = min(abs(r[0] - r[1]), abs(r[0] - r[2]), abs(r[1] - r[2]))
assert gap < 1e-6    # a double root is found only to about sqrt(rounding)
assert all(chi_numeric(x, 1, 1) >= quadratic_law(x)
           for x in np.linspace(0.02, 3, 60))

# High-field coefficients from differences of roots
x_big = 1e3
first = chi_numeric(1e6, 1, 1) * 1e6 ** (2 / 3)
next_coef = (chi_numeric(x_big, 1, 1) - leading_law(x_big)) * x_big ** (4 / 3)
assert abs(first - 1 / 3) < 1e-4
assert abs(next_coef - 1 / 9) < 1e-3
p_rest = (polarization(100.0, 1, 1) - 100 ** (1/3) + 100 ** (-1/3) / 3)
assert abs(p_rest * 100 ** (5 / 3) - 1 / 81) < 1e-3
# The high-field limit forgets the quadratic coefficient
far = 1e5 * E300
assert abs(chi_numeric(far, a300, b_sto)
           / chi_numeric(far, a120, b_sto) - 1) < 1e-3
assert abs(chi_numeric(far, a300, b_sto)
           * 3 * b_sto ** (1/3) * far ** (2/3) - 1) < 1e-3

# Local exponent: steepest value, and first passage through -2/3
grid = np.logspace(-1, 3, 401)
slopes = np.array([exponent_numeric(x, 1, 1) for x in grid])
steepest, x_steepest = slopes.min(), grid[slopes.argmin()]
assert abs(steepest + 0.75) < 1e-3 and abs(x_steepest - 2) < 0.1
x_pass = 4 / (3 * np.sqrt(3))
assert abs(exponent_numeric(x_pass, 1, 1) + 2 / 3) < 1e-3
for x in (0.3, 5.0):
    p2 = polarization(x, 1, 1) ** 2
    assert abs(exponent_numeric(x, 1, 1)
               + 6 * p2 * (1 + p2) / (1 + 3 * p2) ** 2) < 1e-3

# Interpolation (1 + k x^2)^(-1/3): k required at the two ends
k_low = (chi_numeric(1e-2, 1, 1) ** -3 - 1) / 1e-4
k_high = (chi_numeric(1e5, 1, 1) ** -3 - 1) / 1e10
assert abs(k_low - 9) < 0.02 and abs(k_high - 27) < 0.05

# A sixth-order energy term changes the final power to -4/5; a window near
# -2/3 survives only if that term is very small (here reduced c = 1e-6),
# not with the SrTiO3 trial value c_trial used below
slope_sextic = exponent_numeric(1e8, 1, 1, 1)
assert abs(slope_sextic + 0.8) < 3e-3
assert abs(exponent_numeric(3e4, 1, 1, 1e-6) + 2 / 3) < 5e-3

# Soft-mode hardening from the time-dependent equation of motion
for x in (0.5, 2.0, 20.0):
    rest = polarization(x, 1, 1)

    def crossing(t, y, rest=rest):
        return y[0] - rest
    crossing.direction = -1
    run = solve_ivp(lambda t, y, x=x: [y[1], x - y[0] - y[0]**3], (0, 15),
                    [rest + 1e-3, 0.0], events=crossing,
                    rtol=1e-10, atol=1e-13)
    period = run.t_events[0][1] - run.t_events[0][0]
    assert abs((2 * np.pi / period) ** 2 * chi_numeric(x, 1, 1) - 1) < 1e-4


# Linear interface layers in series with the film
def apparent_permittivity(mean_field, a, b, background, layer_ratio):
    """(1/eps0) dD/d(V/t); layer_ratio = lambda/t."""
    def state(p):
        inner = a * p + b * p**3
        d = p + eps0 * background * inner
        return d, inner + layer_ratio * d / eps0
    top = 1.001 * mean_field / a
    p = brentq(lambda y: state(y)[1] - mean_field, 0, top,
               xtol=1e-16 * top, rtol=1e-14)
    d1, v1 = state(p * (1 - 1e-4))
    d2, v2 = state(p * (1 + 1e-4))
    return (d2 - d1) / (v2 - v1) / eps0


layer_length = 0.05e-9    # m, summed thickness/permittivity, rough
film = 50e-9              # m
thin_film = 10e-9         # m
for t in (film, thin_film):
    a_eff = a300 + layer_length / (eps0 * t)
    for F in (0.01 * MVCM, 1 * MVCM, 10 * MVCM):
        series = apparent_permittivity(F, a300, b_sto, 0, layer_length / t)
        assert abs(series * eps0 / chi_closed(F, a_eff, b_sto) - 1) < 1e-5
F = 1e5 * E300
assert abs(apparent_permittivity(F, a300, b_sto, 0, layer_length / film)
           * eps0 / chi_closed(F, a300, b_sto) - 1) < 1e-3

# Substrate clamping: elastic energy of a film with fixed in-plane strain
s11, s12, Q12, misfit = 3.5e-12, -0.85e-12, -0.014, 0.005   # SI, rough
elastic = np.linalg.inv(np.array([[s11, s12], [s12, s11]]))
P_squared = np.linspace(0, 0.1, 11)
energy = []
for p2 in P_squared:
    strain = (misfit - Q12 * p2) * np.ones(2)
    energy.append(strain @ elastic @ strain / 2)
quartic, square, _ = np.polyfit(P_squared, energy, 2)
delta_b, delta_a = 4 * quartic, 2 * square
assert abs(delta_b / (4 * Q12**2 / (s11 + s12)) - 1) < 1e-6
assert abs(delta_a / (-4 * misfit * Q12 / (s11 + s12)) - 1) < 1e-6

# Two leakage estimates at the rough breakdown field: thermionic emission, and
# the free-mass tunnelling exponent at the Fermi level without image lowering.
# Thermally assisted tunnelling is left out and can exceed the thermionic
# current, so neither estimate gives the total leakage
F_bd = 2 * MVCM
barrier, eps_optical = 1.0, 5.5     # eV and relative permittivity, rough
image = q_e / (16 * np.pi * eps0 * eps_optical) * 1e9    # V nm
F_nm = F_bd * 1e-9                                       # V/nm
top = minimize_scalar(lambda z: image / z + F_nm * z, bounds=(0.05, 20),
                      method="bounded", options={"xatol": 1e-9})
lowering = top.fun
assert abs(lowering / np.sqrt(q_e * F_bd / (4*np.pi*eps0*eps_optical))
           - 1) < 1e-6
richardson = 4 * np.pi * const.m_e * k_B**2 * q_e / const.h**3


def thermionic(T):
    """Current density in A/cm^2."""
    return (richardson * T**2 * 1e-4
            * np.exp(-(barrier - lowering) * q_e / (k_B * T)))


kappa = np.sqrt(2 * const.m_e * q_e) / const.hbar * 1e-9
wkb = 2 * kappa * quad(lambda z: np.sqrt(max(barrier - F_nm * z, 0.0)),
                       0, barrier / F_nm)[0]

# Gate stack: field allowed by a given channel density
D_gate = 1e13 * 1e4 * q_e
F_gate = brentq(lambda f: polarization(f, a300, b_sto)
                + eps0 * eps_b * f - D_gate, 1e3, 1e9)
loss_gate = 1 - a300 * chi_numeric(F_gate, a300, b_sto)
D_one = polarization(MVCM, a300, b_sto) + eps0 * eps_b * MVCM
F_oxide = D_one / (3.9 * eps0)

# Fields at which each law errs by five percent
x_quad = brentq(lambda x: quadratic_law(x) / ratio_closed(x) - 0.95, 0.05, 0.5)
x_lead = brentq(lambda x: leading_law(x) / ratio_closed(x) - 0.95, 1, 1e3)
x_two = brentq(lambda x: two_term_law(x) / ratio_closed(x) - 1.05, 0.8, 5)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("SrTiO3 capacitor, rough parameters")
print(f"Curie constant {curie_constant:.0f} K, T0 {curie_temperature:.0f} K")
print(f"b = {b_sto:.1e} V m^5/C^3, background permittivity {eps_b:.0f}")
for T, a, scale in ((300, a300, E300), (120, a120, E120)):
    print(f"{T} K: a = {a:.4g} V m/C, soft permittivity(0) = {1/(a*eps0):.1f}")
    print(f"{T} K: E0 = {scale/MVCM:.4f} MV/cm,"
          f" P0 = {np.sqrt(a/b_sto)/UCCM2:.2f} uC/cm2")
print("Soft permittivity: exact | quadratic | leading | two-term law")
for T, a, scale in ((300, a300, E300), (120, a120, E120)):
    for F in (0.1, 0.5, 1.0, 2.0):
        x = F * MVCM / scale
        vals = [f(x) / (a * eps0) for f in
                (ratio_closed, quadratic_law, leading_law, two_term_law)]
        pol = polarization(F * MVCM, a, b_sto) / UCCM2
        print(f"{T} K {F} MV/cm x={x:.3f} P={pol:.2f} uC/cm2: "
              + " | ".join(f"{v:.1f}" for v in vals))
for name, x in (("quadratic", x_quad), ("leading", x_lead),
                ("two-term", x_two)):
    print(f"5% error, {name} law: x = {x:.3f}; {x*E300/MVCM:.3f} MV/cm (300 K),"
          f" {x*E120/MVCM:.3f} MV/cm (120 K)")
print("Low-field coefficients:", " ".join(f"{v:.4f}" for v in chi_coef))
print(f"High-field coefficients: {first:.4f} {next_coef:.4f}")
show("Series radius in x", x_branch)
print(f"Steepest local exponent {steepest:.4f} at x = {x_steepest:.2f}")
show("Exponent first equals -2/3 at x", x_pass)
show("Leading law / exact at that x", leading_law(x_pass)/ratio_closed(x_pass))
print(f"Interpolation k: low field {k_low:.3f}, high field {k_high:.3f}")
x_bd = F_bd / E300
for k in (9, 27):
    error = (1 + k * x_bd**2) ** (-1/3) / ratio_closed(x_bd) - 1
    show(f"Interpolation error, k={k}, 300 K, 2 MV/cm", 100 * error, "%", 3)
show("Soft-mode frequency ratio, 300 K, 2 MV/cm",
     1 / np.sqrt(ratio_closed(x_bd)))
soft_bd = chi_closed(F_bd, a300, b_sto) / eps0
slope_soft = exponent_numeric(F_bd, a300, b_sto)
print(f"Exponent, 300 K, 2 MV/cm: soft {slope_soft:.3f},"
      f" total {slope_soft*soft_bd/(soft_bd+eps_b):.3f}")
F_equal = (3 * eps0 * eps_b * b_sto ** (1/3)) ** -1.5
show("Leading law equals background at", F_equal / MVCM, "MV/cm", 3)
show("Power with sixth-order term, extreme field", slope_sextic)
c_trial = b_sto / 1.0**2    # equal cubic and quintic forces at 1 C/m^2
change = chi_numeric(F_bd, a300, b_sto, c_trial) / (soft_bd * eps0) - 1
show("Trial sixth-order coefficient c", c_trial, "V m^9/C^5", 2)
show("Its effect on soft part, 300 K, 2 MV/cm", 100 * change, "%", 3)
show("Interface length lambda", layer_length * 1e9, "nm", 2)
for t in (film, thin_film):
    v = [apparent_permittivity(F * MVCM, a300, b_sto, eps_b, layer_length / t)
         for F in (1e-4, 1.0, 2.0)]
    print(f"{t*1e9:.0f} nm film, total permittivity at 0, 1, 2 MV/cm: "
          + ", ".join(f"{y:.1f}" for y in v))
show("Clamping change of b", 100 * delta_b / b_sto, "%", 3)
print(f"Misfit {100*misfit:.1f}% tensile: change of a"
      f" {100*delta_a/a300:.1f} % (300 K)")
a358 = stiffness(358.0)
print(f"358 K soft permittivity at 0, 2 MV/cm: {1/(a358*eps0):.1f},"
      f" {chi_closed(F_bd, a358, b_sto)/eps0:.1f}")
print(f"Barrier {barrier:.1f} eV, image lowering {lowering:.3f} eV at 2 MV/cm")
print(f"Thermionic current at 2 MV/cm: {thermionic(300.0):.1e} A/cm2 (300 K),"
      f" {thermionic(358.0):.1e} A/cm2 (358 K)")
show("Fermi-level tunnelling exponent, no image lowering, 2 MV/cm", wkb, "", 3)
print(f"Gate, 1e13 cm^-2: D = {D_gate/UCCM2:.3f} uC/cm2,"
      f" field {F_gate/MVCM:.4f} MV/cm")
show("Loss of soft permittivity in that gate", 100 * loss_gate, "%", 3)
show("SiO2 interlayer field for 1 MV/cm in SrTiO3", F_oxide/MVCM, "MV/cm", 3)
print("done: every assertion held")
```

It prints:

```
SrTiO3 capacitor, rough parameters
Curie constant 80000 K, T0 35 K
b = 8.0e+09 V m^5/C^3, background permittivity 6
300 K: a = 3.741e+08 V m/C, soft permittivity(0) = 301.9
300 K: E0 = 0.8090 MV/cm, P0 = 21.63 uC/cm2
120 K: a = 1.2e+08 V m/C, soft permittivity(0) = 941.2
120 K: E0 = 0.1470 MV/cm, P0 = 12.25 uC/cm2
Soft permittivity: exact | quadratic | leading | two-term law
300 K 0.1 MV/cm x=0.124 P=2.63 uC/cm2: 289.0 | 288.1 | 405.5 | 950.3
300 K 0.5 MV/cm x=0.618 P=10.73 uC/cm2: 173.7 | -44.0 | 138.7 | 202.4
300 K 1.0 MV/cm x=1.236 P=16.73 uC/cm2: 108.0 | -1081.8 | 87.4 | 112.7
300 K 2.0 MV/cm x=2.472 P=23.98 uC/cm2: 64.4 | -5232.8 | 55.0 | 65.1
120 K 0.1 MV/cm x=0.680 P=6.50 uC/cm2: 510.0 | -366.0 | 405.5 | 580.3
120 K 0.5 MV/cm x=3.402 P=15.73 uC/cm2: 158.2 | -31738.8 | 138.7 | 159.1
120 K 1.0 MV/cm x=6.804 P=21.06 uC/cm2: 95.4 | -129778.7 | 87.4 | 95.5
120 K 2.0 MV/cm x=13.608 P=27.53 uC/cm2: 58.2 | -521938.4 | 55.0 | 58.3
5% error, quadratic law: x = 0.249; 0.201 MV/cm (300 K), 0.037 MV/cm (120 K)
5% error, leading law: x = 15.819; 12.798 MV/cm (300 K), 2.325 MV/cm (120 K)
5% error, two-term law: x = 1.144; 0.925 MV/cm (300 K), 0.168 MV/cm (120 K)
Low-field coefficients: 1.0000 -3.0000 15.0000
High-field coefficients: 0.3333 0.1111
Series radius in x: 0.3849
Steepest local exponent -0.7500 at x = 2.00
Exponent first equals -2/3 at x: 0.7698
Leading law / exact at that x: 0.7937
Interpolation k: low field 9.001, high field 26.987
Interpolation error, k=9, 300 K, 2 MV/cm: 22.5 %
Interpolation error, k=27, 300 K, 2 MV/cm: -14.7 %
Soft-mode frequency ratio, 300 K, 2 MV/cm: 2.165
Exponent, 300 K, 2 MV/cm: soft -0.748, total -0.684
Leading law equals background at: 55.6 MV/cm
Power with sixth-order term, extreme field: -0.8001
Trial sixth-order coefficient c: 8e+09 V m^9/C^5
Its effect on soft part, 300 K, 2 MV/cm: -4.67 %
Interface length lambda: 0.05 nm
50 nm film, total permittivity at 0, 1, 2 MV/cm: 235.4, 115.1, 72.0
10 nm film, total permittivity at 0, 1, 2 MV/cm: 121.2, 98.4, 72.1
Clamping change of b: 3.7 %
Misfit 0.5% tensile: change of a 28.2 % (300 K)
358 K soft permittivity at 0, 2 MV/cm: 247.7, 66.0
Barrier 1.0 eV, image lowering 0.229 eV at 2 MV/cm
Thermionic current at 2 MV/cm: 1.2e-06 A/cm2 (300 K), 2.1e-04 A/cm2 (358 K)
Fermi-level tunnelling exponent, no image lowering, 2 MV/cm: 34.2
Gate, 1e13 cm^-2: D = 1.602 uC/cm2, field 0.0591 MV/cm
Loss of soft permittivity in that gate: 1.56 %
SiO2 interlayer field for 1 MV/cm in SrTiO3: 50 MV/cm
done: every assertion held
```
